TWO-STATE EMPIRICAL VALENCE BOND: BARRIER, FORCES AND EXACT FIT

A proton shared by two hydroxide groups can be described by two bonding patterns:

state 1: HO–H···OH⁻
state 2: HO⁻···H–OH

Both have the composition H₃O₂⁻. The aim is to mix them into one ground-state energy surface, find its barrier and forces, and determine which coupling makes it reproduce a given reference surface. Cover the lines after each "Predict" until you have an answer.

1. PREMISES AND CONVENTIONS

The two states form an orthonormal basis. At nuclear configuration q the energy matrix is real and symmetric:

H(q) = [ H₁₁  H₁₂ ; H₁₂  H₂₂ ]

The diagonal elements are the diabatic energies, and H₁₂ is the coupling. All elements are differentiable functions of q. The ground state has real coefficients c₁, c₂ with c₁² + c₂² = 1, and its energy E is the lower eigenvalue of H. The symbol ∇ is the gradient with respect to the nuclear coordinates, and the force is F = −∇E.

Sections 2, 3 and 6 assume no particular form for the diabatic energies or the coupling. Sections 4 and 5 add two parabolas of equal curvature and equal minimum energy, with constant coupling.

2. THE LOWER SURFACE AND ITS WEIGHTS

The eigenvalue equations are

(H₁₁ − E)c₁ + H₁₂c₂ = 0
H₁₂c₁ + (H₂₂ − E)c₂ = 0     (1)

A nonzero solution requires a vanishing determinant:

(H₁₁ − E)(H₂₂ − E) = H₁₂²     (2)

Define D = H₁₁ − H₂₂ and G = √(D² + 4H₁₂²). Solving the quadratic (2) and taking its lower root gives

E = (H₁₁ + H₂₂ − G)/2     (3)

The upper root has +G, so G is the gap between the two surfaces. From here on, G > 0.

Predict: can the ground-state energy lie between the two diabatic energies?

Subtract (3) from each diabatic energy:

H₁₁ − E = (G + D)/2
H₂₂ − E = (G − D)/2     (4)

Since G ≥ |D|, neither difference is negative. Hence E lies at or below both diabatic energies.

Now find the weights. Multiply the first line of (1) by c₁ and the second by c₂. Both products contain the same coupling term, so

(H₁₁ − E)c₁² = (H₂₂ − E)c₂² = −H₁₂c₁c₂

The two differences in (4) add up to G. Together with c₁² + c₂² = 1 this gives

c₁² = (H₂₂ − E)/G
c₂² = (H₁₁ − E)/G     (5)

For H₁₂ ≠ 0, insert c₁² into the coupling relation and use (2):

c₁c₂ = −(H₁₁ − E)(H₂₂ − E)/(G H₁₂) = −H₁₂/G     (6)

For H₁₂ = 0 and G > 0, one coefficient vanishes by (5), so (6) holds there too. The state with the lower diabatic energy has the larger weight.

3. FORCES

Write the energy as a quadratic form:

E = Σᵢⱼ cᵢcⱼHᵢⱼ

Its coefficients depend on q as well as its matrix elements. Because G > 0, the lower eigenvalue is simple, and its eigenvector can be chosen differentiable near q.

Predict: must you calculate ∇c₁ and ∇c₂ to obtain the force?

Apply the product rule. The symmetry of H makes the two coefficient terms equal:

∇E = Σᵢⱼ cᵢcⱼ∇Hᵢⱼ + 2 Σᵢ (∇cᵢ) Σⱼ Hᵢⱼcⱼ

By the eigenvalue equation, Σⱼ Hᵢⱼcⱼ = Ecᵢ. The second term therefore becomes

2E Σᵢ cᵢ∇cᵢ = E∇(c₁² + c₂²) = 0

because the normalisation is constant. No coefficient gradient is needed:

F = −Σᵢⱼ cᵢcⱼ∇Hᵢⱼ
  = −c₁²∇H₁₁ − c₂²∇H₂₂ − 2c₁c₂∇H₁₂     (7)

The factor 2 counts the elements 12 and 21. If the coupling is constant, its gradient vanishes, but the coupling still acts on the force through the weights (5).

4. TWO EQUAL PARABOLAS

Place the two oxygen atoms and the two outer hydrogen atoms in a fixed, symmetric frame. The shared proton moves on the line between the oxygen atoms, and z is its displacement from the midpoint. State 1 binds it to the left oxygen and state 2 to the right one. Choose the common diabatic minimum as the energy zero:

H₁₁ = k(z + a)²/2
H₂₂ = k(z − a)²/2
H₁₂ = V     (8)

Here k > 0 is the force constant, a > 0 is the distance of each diabatic minimum from the midpoint, and V is a real, nonzero constant.

The reorganisation energy λ is the energy of state 2 at the minimum of state 1, measured from the minimum of state 2:

λ = H₂₂(−a) − H₂₂(a) = k(2a)²/2 = 2ka²     (9)

Predict: at what energy do the diabatic parabolas cross?

They cross at z = 0, where each has the energy ka²/2 = λ/4.

For the lower surface we need the mean and the difference of the parabolas:

(H₁₁ + H₂₂)/2 = k(z² + a²)/2
D = 2kaz

With S = √(k²a²z² + V²), the gap is G = 2S, and (3) becomes

E(z) = k(z² + a²)/2 − S     (10)

The force formula (7) gives the slope without differentiating S. From (5) and (4), c₁² − c₂² = −D/G = −kaz/S. Therefore

F = −c₁²k(z + a) − c₂²k(z − a)
  = −kz − ka(c₁² − c₂²)
  = −kz + k²a²z/S
  = −kz(1 − ka²/S)     (11)

Direct differentiation of (10) gives the same result, since dS/dz = k²a²z/S.

5. THE BARRIER

Predict: the coupling lowers the crossing point by |V|. Is the barrier then λ/4 − |V|?

That answer would hold if the minima stayed at energy zero. To see whether they do, set the force (11) to zero. The stationary points satisfy either z = 0 or

S = ka² = λ/2     (12)

Squaring (12) gives k²a²z² = k²a⁴ − V². Division by k²a² and use of (9) give

z² = a²(1 − 4V²/λ²)     (13)

For 0 < |V| < λ/2 this has two real solutions, ±z₀, with z₀ smaller than a. Mixing has moved the minima towards the midpoint.

The second derivative identifies each stationary point. Since d(z/S)/dz = V²/S³,

E″(z) = k − k²a²V²/S³     (14)

At the midpoint S = |V|, so

E″(0) = k(1 − λ/(2|V|)) < 0

At ±z₀ we have S = ka², so

E″(±z₀) = k(1 − 4V²/λ²) > 0

The midpoint is a maximum between two minima.

Now evaluate the energies. At the midpoint (10) gives

E(0) = λ/4 − |V|     (15)

At the minima, kz₀²/2 = λ/4 − V²/λ, ka²/2 = λ/4 and S = λ/2. Thus

E(±z₀) = λ/4 − V²/λ + λ/4 − λ/2 = −V²/λ     (16)

The minima have dropped by V²/λ. This is the term missing from the first guess. Subtracting (16) from (15) gives the barrier:

B = λ/4 − |V| + V²/λ
  = (λ − 2|V|)²/(4λ),  for 0 < |V| < λ/2     (17)

As |V| approaches λ/2, the two minima merge at the midpoint and B goes to zero.

Predict: the square in (17) grows again when |V| exceeds λ/2. Does the barrier return?

For |V| ≥ λ/2 and z ≠ 0, S is larger than |V| and hence larger than ka². The bracket in (11) is then positive, and the force points towards z = 0 from both sides. The surface has a single minimum, so there is no barrier. Formula (17) belongs to the double-well range because its derivation used the two real solutions of (13).

6. WHICH COUPLING GIVES AN EXACT FIT?

Return to general diabatic energies, written V₁₁(q) and V₂₂(q). Let E(q) be a reference ground-state energy with the same energy zero. The unknown is the coupling V₁₂(q).

Predict: how many conditions does the reference energy impose on V₁₂ at each configuration?

It imposes one, because E must satisfy the determinant equation (2):

V₁₂² = (V₁₁ − E)(V₂₂ − E)     (18)

This condition is necessary. It does not yet say that E is the lower root. By (4), the lower root also requires

E ≤ V₁₁ and E ≤ V₂₂     (19)

Conversely, suppose that (19) holds and define V₁₂ by (18). The product is nonnegative, so V₁₂ is real, and E is an eigenvalue. The trace fixes the other eigenvalue as V₁₁ + V₂₂ − E. It exceeds E by

(V₁₁ − E) + (V₂₂ − E) ≥ 0

so E is the lower root. Conditions (18) and (19) together are therefore necessary and sufficient for an exact energy fit.

If E lies strictly between the diabatic energies, the product in (18) is negative and no real coupling exists. If E lies above both, the product is positive, but E is the upper root.

Are the forces also reproduced? Where both inequalities in (19) are strict and all three energies are differentiable, choose one sign of V₁₂ and keep it. The square root of (18) is then differentiable. Differentiating (18) gives

2V₁₂∇V₁₂ = (V₂₂ − E)(∇V₁₁ − ∇E) + (V₁₁ − E)(∇V₂₂ − ∇E)

Collect the terms in ∇E and divide by G = V₁₁ + V₂₂ − 2E:

∇E = [(V₂₂ − E)∇V₁₁ + (V₁₁ − E)∇V₂₂ − 2V₁₂∇V₁₂]/G

By (5) and (6), the right-hand side is Σᵢⱼ cᵢcⱼ∇Vᵢⱼ. The fitted coupling thus reproduces the reference forces as well, provided its own gradient is kept in (7). A constant coupling fits exactly if and only if (19) holds and the product in (18) is the same at every configuration.

7. NUMERICAL ILLUSTRATION: A MODEL OF H₃O₂⁻

Take the fixed frame of section 4 with three assumed parameters:

force constant k = 40 eV/Å²
diabatic displacement a = 0.25 Å
coupling V = 2 eV

The results belong to this model, not to the measured anion.

Step 1: reorganisation energy. Equation (9) gives

λ = 2ka² = 5 eV

Half of this is 2.50 eV, which is larger than V. The surface is a double well.

Step 2: barrier. Before using (17), predict the sign of the first guess, λ/4 − |V|.

It is −0.750 eV, a negative number that cannot be a barrier height. It is the midpoint energy relative to the diabatic minima. The true minima lie at

E(±z₀) = −V²/λ = −0.800 eV
z₀ = 0.150 Å

and the barrier is

B = (λ − 2|V|)²/(4λ) = 0.0500 eV = 50 meV

Step 3: range check. Replace V by λ − V = 3 eV. The expression in (17) returns the same 0.0500 eV, but this coupling exceeds λ/2, so the surface has a single well and no barrier.

Step 4: force. Return to the original coupling and put the proton at z = 0.05 Å. Which way is it pushed?

The diabatic energies and the ground-state energy are

H₁₁ = 1.80 eV
H₂₂ = 0.800 eV
E = −0.762 eV

The weights from (5) are c₁² = 0.379 and c₂² = 0.621. The diabatic slopes are

dH₁₁/dz = 12 eV/Å
dH₂₂/dz = −8 eV/Å

With constant coupling, (7) gives

F = −c₁² dH₁₁/dz − c₂² dH₂₂/dz = 0.425 eV/Å

The positive sign means a push to the right, away from the midpoint and towards the minimum at +z₀.

Step 5: recover the coupling. Treat E at this position as the reference energy. Equation (18) gives

|V₁₂| = √[(H₁₁ − E)(H₂₂ − E)] = 2 eV

This is the coupling that generated the surface. In this model, the energy surface has a barrier of 50 meV between its two equivalent minima.